# Four contacts on a nanowire channel: resistance and reciprocity

## The problem

A model silicon nanowire channel carries four bismuth contacts, numbered 1 to 4 along the wire. A static magnetic field $B$ is applied. Transport is phase-coherent and elastic, the temperature is zero, and the response is linear in the voltages. No part of the device has magnetic order, and the electrostatic potential in the wire is the same at $B$ and $-B$.

Let $T_{ij}$, with $i\neq j$, be the transmission **from contact $j$ to contact $i$** at the Fermi energy, summed over all channels, with the two spin directions counted separately. At field $+B$ the assumed values are:

| to $i$ \ from $j$ | 1 | 2 | 3 | 4 |
|---|---|---|---|---|
| **1** | – | 1.8 | 0.8 | 1.2 |
| **2** | 2.2 | – | 1.1 | 0.8 |
| **3** | 0.4 | 1.7 | – | 1.7 |
| **4** | 1.2 | 0.6 | 1.9 | – |

A current $I$ = 100 nA enters the wire at contact 1 and leaves it at contact 4. Contacts 2 and 3 are ideal voltage probes, so they carry no net current.

Define the four-terminal resistance

$$R_{mn,kl}=\frac{V_k-V_l}{I},$$

where $I$ enters at $m$ and leaves at $n$, the voltage is read between $k$ and $l$, and the four labels are distinct.

1. Derive a formula for $R_{mn,kl}$, then find $R_{14,23}(+B)$ and the probe voltage $V_2-V_3$.
2. Find $R_{14,23}(-B)$ from the same table.
3. Exchange the current and voltage pairs and reverse the field. What is $R_{23,14}(-B)$?
4. Is the resistance $(V_1-V_4)/I$ between the current contacts even in $B$?

## Step 1: from transmissions to currents

Let $e>0$, and count $I_i$ as positive when conventional current flows from contact $i$ into the wire. Contact $i$ has $N_i$ channels and total reflection $R_{ii}$ back into itself. Its electrochemical potential is $\mu_i=\mu_0-eV_i$.

Each channel feeds in electrons at the rate $1/h$ per unit energy. The net electron flow out of contact $i$ is therefore

$$\frac1h\Big[(N_i-R_{ii})(\mu_i-\mu_0)-\sum_{j\neq i}T_{ij}(\mu_j-\mu_0)\Big].$$

Multiplication by the electron charge $-e$ gives

$$I_i=\frac{e^2}{h}\Big[(N_i-R_{ii})V_i-\sum_{j\ne i}T_{ij}V_j\Big].$$

> **Predict.** What must happen to the currents if all four voltages are equal? What does that say about $N_i-R_{ii}$?

All currents must vanish. The unitarity of the scattering matrix expresses this, and also conserves the current:

$$N_i-R_{ii}=\sum_{j\ne i}T_{ij}=\sum_{j\neq i}T_{ji}.$$

Call this number $g_{ii}$ and set $g_{ij}=-T_{ij}$ for $i\neq j$. Then

$$I_i=\frac{e^2}{h}\sum_j g_{ij}V_j,$$

and every row and every column of the dimensionless matrix $g$ sums to zero.

Check the table. The row sums are $g_{11}$ = 3.80, $g_{22}$ = 4.10, $g_{33}$ = 3.80 and $g_{44}$ = 3.70. The column sums are the same four numbers, so the data conserve current.

## Step 2: remove the redundant equation

A common shift of all voltages changes no current, so $g$ has no inverse. Set $V_n=0$ and drop the equation for contact $n$; current conservation supplies it. With $I_m=I$ and $I_k=I_l=0$, three equations remain:

$$\begin{pmatrix} g_{mm}&-T_{mk}&-T_{ml}\\-T_{km}&g_{kk}&-T_{kl}\\-T_{lm}&-T_{lk}&g_{ll}\end{pmatrix}\begin{pmatrix}V_m\\V_k\\V_l\end{pmatrix}=\frac{h}{e^2}\begin{pmatrix}I\\0\\0\end{pmatrix}.$$

Let $D$ be the determinant of this matrix, and take $D\neq0$.

> **Predict.** We grounded contact $n$. Would another choice of ground change $D$?

It would not. Since $\det g=0$, the adjugate matrix satisfies

$$g\,\mathrm{adj}(g)=\mathrm{adj}(g)\,g=0.$$

Because $D\neq0$, $g$ has rank 3. Its right and left null vectors are then multiples of $(1,1,1,1)$, as the row and column sums show. Hence every column of $\mathrm{adj}(g)$ is constant, and so is every row. All its entries are equal, which means that all cofactors of $g$ equal $D$. In particular, deleting row and column $a$ gives the same determinant for each $a$.

## Step 3: the four-terminal formula

Cramer's rule gives the two probe voltages:

$$V_k=\frac{h}{e^2}\,\frac{I}{D}\,\big(T_{km}g_{ll}+T_{kl}T_{lm}\big),$$

$$V_l=\frac{h}{e^2}\,\frac{I}{D}\,\big(T_{lm}g_{kk}+T_{lk}T_{km}\big).$$

> **Predict.** Subtract them. Which transmissions will cancel once $g_{kk}$ and $g_{ll}$ are written as row sums?

Insert $g_{ll}=T_{lk}+T_{lm}+T_{ln}$ and $g_{kk}=T_{kl}+T_{km}+T_{kn}$. The difference of the two brackets is

$$T_{km}(T_{lm}+T_{ln})-T_{lm}(T_{km}+T_{kn})=T_{km}T_{ln}-T_{kn}T_{lm}.$$

The probe-to-probe transmissions $T_{kl}$ and $T_{lk}$ have left the numerator, and so has the product $T_{km}T_{lm}$. The result is

$$\boxed{R_{mn,kl}=\frac{h}{e^2}\,\frac{T_{km}T_{ln}-T_{kn}T_{lm}}{D}}$$

The transmissions are pure numbers. The numerator has two factors of $T$ and $D$ has three, so the fraction is dimensionless, and $h/e^2$ supplies the unit of resistance.

## Step 4: numbers at $+B$

Delete row and column 4:

$$D=\det\begin{pmatrix}g_{11}&-T_{12}&-T_{13}\\-T_{21}&g_{22}&-T_{23}\\-T_{31}&-T_{32}&g_{33}\end{pmatrix}.$$

The table gives $D$ = 31.954. The resistance unit is $h/e^2$ = 25812.8 Ω.

> **Predict.** For $R_{14,23}$, which two products form the numerator? Write them down before reading on.

With $m=1$, $n=4$, $k=2$, $l=3$, the numerator is

$$T_{21}T_{34}-T_{24}T_{31}.$$

Its value is 3.74 − 0.320 = 3.42. Therefore

$R_{14,23}(+B)$ = 25812.8 Ω × 3.42 / 31.954 = **2763 Ω**.

Multiplication by the current of 100 nA gives the probe voltage $V_2-V_3$ = **0.276 mV**.

The separate voltages allow a check. With $V_4=0$, they are

- $V_1$ = 1.108 mV,
- $V_2$ = 0.7109 mV,
- $V_3$ = 0.4346 mV.

The equation that we dropped reads

$$I_4=-\frac{e^2}{h}\big(T_{41}V_1+T_{42}V_2+T_{43}V_3\big).$$

It gives $I_4$ = −100 nA: the injected current leaves at contact 4, as required.

## Step 5: reverse the field

> **Predict.** The table holds for $+B$. Do we need a second table for $-B$?

Microreversibility supplies it. First leave spin aside. Let $a$ and $b$ be the vectors of incoming and outgoing amplitudes, so that $b=S(B)a$. Time reversal turns this state into a solution at $-B$, with incoming amplitudes $b^*$ and outgoing amplitudes $a^*$:

$$a^*=S(-B)\,b^*.$$

Unitarity gives $a=S^\dagger(B)b$, and hence $a^*=S^{T}(B)b^*$, where the superscript $T$ on $S$ means the transpose. Both relations hold for every $b$, so

$$S(-B)=S^{T}(B).$$

With spin included, time reversal adds unitary matrices that act within the channels of each contact. They drop out when the transmission probabilities are summed over those channels. In both cases

$$T_{ij}(-B)=T_{ji}(B).$$

The table for $-B$ is the transpose of the table for $+B$. The diagonal elements $g_{ii}$ stay the same because row and column sums agree. The determinant stays the same because transposition preserves it: $D(-B)=D(B)$.

For the original wiring, the numerator at $-B$ becomes, in terms of the $+B$ table,

$$T_{12}T_{43}-T_{42}T_{13}.$$

Its value is 3.42 − 0.480 = 2.94, so

$R_{14,23}(-B)$ = 25812.8 Ω × 2.94 / 31.954 = **2375 Ω**.

This differs from the value at $+B$ by 388 Ω. The four-terminal resistance of this model is not even in $B$, although its transmissions obey microreversibility.

## Step 6: exchange the contact pairs as well

> **Predict.** Now send the current in at 2 and out at 3, read $V_1-V_4$, and keep the field at $-B$. Will the result match either of the two resistances found so far?

Apply the boxed formula with the pairs exchanged:

$$R_{kl,mn}(-B)=\frac{h}{e^2}\,\frac{T_{mk}(-B)\,T_{nl}(-B)-T_{ml}(-B)\,T_{nk}(-B)}{D(-B)}.$$

Reverse each pair of indices to return to field $+B$:

$$R_{kl,mn}(-B)=\frac{h}{e^2}\,\frac{T_{km}T_{ln}-T_{lm}T_{kn}}{D}.$$

The right-hand side is $R_{mn,kl}(B)$. This proves the reciprocity theorem:

$$\boxed{R_{mn,kl}(B)=R_{kl,mn}(-B)}$$

For the wire, $R_{23,14}(-B)$ = **2763 Ω**, which equals $R_{14,23}(+B)$.

The theorem also yields an even quantity. Under $B\to-B$, the two terms of

$$R_{14,23}(B)+R_{23,14}(B)$$

change places, so their sum is even in $B$. Here the sum is 5138 Ω.

## Step 7: the resistance between the current contacts

> **Predict.** Suppose the voltage is read at the current contacts themselves. Exchanging the pairs then changes nothing. What should follow for the field dependence?

The boxed resistance formula assumed four distinct labels, so return to the three equations of Step 2. Cramer's rule gives, with $V_n=0$,

$$\frac{V_m-V_n}{I}=\frac{h}{e^2}\,\frac{g_{kk}g_{ll}-T_{kl}T_{lk}}{D}.$$

Field reversal exchanges $T_{kl}$ with $T_{lk}$ and leaves $g_{kk}$, $g_{ll}$ and $D$ unchanged. This resistance is therefore even in $B$. For contacts 1 and 4 it equals **11075 Ω** at both $+B$ and $-B$.

## Answers

| Current in → out | Voltage read | Field | Resistance (Ω) |
|---|---|---|---|
| 1 → 4 | $V_2-V_3$ | $+B$ | 2763 |
| 1 → 4 | $V_2-V_3$ | $-B$ | 2375 |
| 2 → 3 | $V_1-V_4$ | $-B$ | 2763 |
| 1 → 4 | $V_1-V_4$ | $\pm B$ | 11075 |

Reversing the field alone changes the four-terminal resistance of this model. Reversing the field and exchanging the current and voltage pairs restores it.